Two derivations of the electron-initiated impact-ionisation threshold for parabolic bands

## First half: the form of the answer and a derivation from three final particles

### What dimensions and symmetry fix

A fast electron in the conduction band of a semiconductor can give up energy to lift a second electron out of the valence band. One free electron becomes two free electrons and a hole. This is impact ionisation, and the question is how much energy the first electron must have.

Suppose that the conduction band is described by one effective mass mc, the heavy-hole band by one effective mass mh, and their separation by the gap Eg. The symbols mc and mh are two-letter names, not products. The threshold energy E_th can then depend on Eg, mc, mh and ħ. To see whether ħ can enter, look for a dimensionless product of powers

Egᵃ · mcᵇ · ħᶜ.

Energy has the dimensions mass·length²/time², and ħ has mass·length²/time. The powers of mass, length and time vanish if

a + b + c = 0,
2a + 2c = 0,
−2a − c = 0.

The second equation gives c = −a. The third then gives −2a + a = 0, so a = 0, and therefore c = 0 and b = 0. No such product exists except the trivial one. The one dimensionless variable available is the mass ratio, and the answer must have the form

E_th = Eg · f(mh/mc).

At fixed masses, doubling the gap doubles the threshold. Energy conservation adds a bound, f ≥ 1, because the new pair costs at least Eg.

Symmetry says something about the final state. If both bands are isotropic, the initial wavevector K is the only direction in the problem. A rotation about K changes neither the energies nor the conservation laws, so it turns a cheapest final state into another cheapest final state. If the cheapest state is unique, it must be unchanged by the rotation, and all its wavevectors lie along K. Uniqueness is shown below. What remains is to find f.

### Bands, holes and conservation laws

The algebra uses atomic units, in which ħ and the free-electron mass m0 equal 1. Energies are measured from the conduction-band edge. Both band extrema are taken to lie at the same wavevector, k = 0, as in a direct-gap semiconductor. The energies of an electron in the two bands are

Ec(k) = k²/(2mc),
Ev(k) = −Eg − k²/(2mh).

The second minus sign in Ev says that the valence band curves downwards.

The initiating electron has wavevector K and energy E = K²/(2mc). The valence electron starts at kv. Afterwards both are in the conduction band, at k3 and k4. The periodicity of the crystal conserves the total wavevector up to a reciprocal-lattice vector. That vector is taken to be zero here, since all the wavevectors of interest are assumed to be small on the scale of the Brillouin zone. No phonon takes part. Then

K + kv = k3 + k4,
Ec(K) + Ev(kv) = Ec(k3) + Ec(k4).

The empty valence state is described as a hole. A full valence band has total wavevector zero, so removing an electron with wavevector kv leaves −kv. The hole therefore has

kh = −kv.

Moving kv to the right-hand side of the first conservation law gives

K = k3 + k4 + kh.

Moving Ev(kv) to the right-hand side of the second gives

K²/(2mc) = k3²/(2mc) + k4²/(2mc) + Eg + kh²/(2mh),

because −Ev(kv) = Eg + kv²/(2mh) and kv² = kh². The hole's kinetic energy is a positive cost: an electron taken from deeper in the valence band has further to climb. With the abbreviation

T = k3²/(2mc) + k4²/(2mc) + kh²/(2mh),

energy conservation reads

E = Eg + T.

An energy E = Eg would suffice if T could vanish. It cannot, because the three products must carry the total wavevector K, and K is not zero for an electron that has kinetic energy.

### The least kinetic energy of the products

The problem is now one of ordinary mechanics. Three particles of masses mc, mc and mh share a given total momentum, and their least total kinetic energy is wanted. Let

M = 2mc + mh,
V = K/M.

V is the velocity that the three would have if they moved together. Their individual velocities are v3 = k3/mc, v4 = k4/mc and vh = kh/mh. The last is also the group velocity of the removed valence electron, since the gradient of Ev at kv is −kv/mh = kh/mh.

Consider the sum of squares, with i running over the three products and m_i their masses:

S = ½ Σ m_i |v_i − V|².

Expanding each square gives

S = ½ Σ m_i v_i² − V·Σ m_i v_i + ½ V² Σ m_i.

The first term is T. In the second, Σ m_i v_i = k3 + k4 + kh = K = MV, so the term equals −MV². In the third, Σ m_i = M. Hence

S = T − MV² + ½MV² = T − ½MV².

Since ½MV² = K²/(2M), this rearranges to

T = K²/(2M) + ½ Σ m_i |v_i − V|².

The second term cannot be negative. Therefore

T ≥ K²/(2M),

and equality requires v3 = v4 = vh = V. The cheapest final state is unique, and its wavevectors do lie along K, as the symmetry argument required. The two electrons then share one wavevector, which the Pauli principle allows only for opposite spins. Any relative motion among the products costs energy without helping to carry the total momentum.

### The threshold

Energy conservation, E = Eg + T, now demands

E ≥ Eg + K²/(2M).

The initial wavevector is not independent of the energy: K² = 2mc·E. So K²/(2M) = E·mc/M, and

E − E·mc/M ≥ Eg,
E·(M − mc)/M ≥ Eg.

Here M − mc = mc + mh. Multiplying by the positive number M/(mc + mh) gives E ≥ E_th with

E_th = Eg · (2mc + mh)/(mc + mh).

This has the form Eg·f(mh/mc), as it must.

The argument so far shows that no transition is possible below E_th. It must also be shown that one is possible above it. Define the energy left over after paying for the gap and the common motion:

δ = E − Eg − E·mc/M = E·(mc + mh)/M − Eg.

Taking out the factor (mc + mh)/M gives

δ = [(mc + mh)/M]·(E − E_th),

which is positive above threshold. Now choose

k3 = (mc/M)K + s,
k4 = (mc/M)K − s,
kh = (mh/M)K.

These add up to K for any vector s. The electrons differ from the common velocity by ±s/mc and the hole does not differ, so the sum of squares is

S = ½mc·(s/mc)² + ½mc·(s/mc)² = s²/mc.

Energy is conserved if s²/mc = δ, that is, if s has length √(mc·δ). This is a real number for every E ≥ E_th. Within the model, E_th is therefore the true boundary between forbidden and allowed energies.

### Where the energy goes, and the limits

At threshold all products move at V. Each electron has kinetic energy

½mc·V² = mc·K²/(2M²) = E_th·(mc/M)²,

and the hole has

½mh·V² = mh·K²/(2M²) = E_th·mc·mh/M².

The ratio of hole energy to the energy of one electron is mh/mc. A heavy hole takes most of the kinetic energy because it takes most of the momentum.

The result can also be written

E_th = Eg · [1 + mc/(mc + mh)].

The 1 pays for the gap, and the other term is the price of momentum conservation. For mh much larger than mc the price tends to zero: a very heavy hole absorbs the momentum at almost no cost in energy. At mh = 100mc the factor is 1 + 1/101 = 1.0099. For equal masses it is 3/2. For a very light hole it tends to 2, and at mh = mc/100 it is 1 + 1/1.01 = 1.9901. In that last limit the hole can carry hardly any momentum, and the two electrons must share it. For positive masses the threshold therefore lies between Eg and 2Eg.

### What the threshold does not say

The threshold says where the process becomes possible, not how fast it is. A simple count shows that the two differ. Let the electrons have wavevectors (mc/M)K + a and (mc/M)K + b. The hole then has (mh/M)K − a − b, and the sum of squares is

S = a²/(2mc) + b²/(2mc) + |a + b|²/(2mh).

This is quadratic in six components. The region where S is at most δ grows in each of its six directions as √δ, so its volume is proportional to δ³. The number of final states per unit energy is the derivative of this volume and is proportional to δ².

In lowest-order perturbation theory, with empty final states and a matrix element that tends to a nonzero constant at threshold, the rate just above threshold thus grows as (E − E_th)². If the symmetry of the band states makes the matrix element vanish there, the rise is slower still. This is no rare case. At threshold all wavevectors are collinear, and in an isotropic Kane model the overlap between a conduction state and a heavy-hole state with collinear wavevectors is zero. The rate for the isotropic heavy-hole channel then grows as (E − E_th)³. An electron slightly above E_th can ionise, but it will usually do so late compared with one well above, other things being equal.

### The numbers for indium phosphide

InP has a direct gap, so its band extrema fit the assumption made above. Rough typical parameters at 300 K are Eg = 1.35 eV, mc = 0.08 and mh = 0.60, with masses in units of m0. Then M = 0.76, mc + mh = 0.68, and

E_th = 1.35 eV × 0.76/0.68 = 1.509 eV.

The parameters justify no more than 1.5 eV. The further digits are kept so that the energy account can be followed.

To obtain wavevectors in 1/Å, restore ħ and m0 through ħ²/(2m0) = 3.81 eV·Å². Then

K = √(0.08 × 1.509/3.81) = 0.178 1/Å.

At threshold each final electron has 0.178 × 0.08/0.76 = 0.0187 1/Å, and the hole has 0.178 × 0.60/0.76 = 0.1405 1/Å. The common velocity, ħK/(0.76·m0), is 2.7 × 10⁷ cm/s.

Each electron keeps 1.509 × (0.08/0.76)² = 0.0167 eV. The hole receives 1.509 × 0.08 × 0.60/0.76² = 0.1254 eV. The account closes:

1.35 + 2 × 0.0167 + 0.1254 = 1.509 eV.

The initiating electron has lost nearly all its kinetic energy. Of the 0.159 eV needed beyond the gap, about four fifths ends up in the hole.

## Second half: a derivation from momentum transfer, the assumptions compared, and a real material

### Symbols and results carried over

Atomic units are used in the algebra, and energies are measured from the conduction edge. The gap is Eg, the conduction mass is mc, the heavy-hole mass is mh, and M = 2mc + mh. An electron of wavevector K and energy E = K²/(2mc) produces two conduction electrons, k3 and k4, and a hole, kh, with K = k3 + k4 + kh. A hole of wavevector kh costs kh²/(2mh) in addition to the gap. The first derivation minimised the kinetic energy of all three products together. It gave E_th = Eg(2mc + mh)/(mc + mh), with all products moving at V = K/M. For the rough InP values Eg = 1.35 eV, mc = 0.08 and mh = 0.60 (masses in units of the free-electron mass m0), E_th = 1.509 eV and K = 0.178 1/Å.

### What the electron can give

The second derivation splits the event into two parts. One electron slows down from K to k3, and an electron-hole pair appears. Define the transferred wavevector by

q = K − k3.

The energy given up by the slowing electron is

W = K²/(2mc) − |K − q|²/(2mc).

Since |K − q|² = K² − 2K·q + q², this becomes

W = K·q/mc − q²/(2mc).

For a given length q, the largest W is obtained when q points along K, because K·q is then equal to the product of the lengths. Hence the most that the electron can give is

W_max(q) = Kq/mc − q²/(2mc).

It vanishes at q = 0. Within this band an electron cannot lose energy without giving up momentum. The pair must take up that momentum, which costs kinetic energy, as found next. This cost and the kinetic energy that the slowed electron keeps together make the threshold exceed the gap.

### What the pair must receive

The pair takes up the wavevector q, so k4 + kh = q. Its energy is

P = Eg + k4²/(2mc) + |q − k4|²/(2mh).

The least value at fixed q is needed. Expanding the last term and collecting powers of k4 gives

P = Eg + ½A·k4² − k4·q/mh + q²/(2mh),

with

A = 1/mc + 1/mh = (mc + mh)/(mc·mh).

Completing the square in k4 gives

P = Eg + ½A·|k4 − q/(A·mh)|² + q²/(2mh) − q²/(2A·mh²).

The last two terms combine as

[q²/(2mh)]·[1 − 1/(A·mh)].

Since 1/(A·mh) = mc/(mc + mh), the second bracket is mh/(mc + mh), and the product is q²/[2(mc + mh)]. The least pair energy is therefore

P_min(q) = Eg + q²/[2(mc + mh)].

The pair behaves like one body of mass mc + mh with internal energy Eg. Relative motion of its two members adds a positive energy that can take any value from zero upwards. A pair can thus be made at wavevector q with any energy from P_min(q) upwards.

### The two curves touch

The event is possible if, for some q, the electron can give at least what the pair needs:

W_max(q) ≥ P_min(q).

If W_max exceeds P_min, the surplus can go into relative motion within the pair, so the condition is sufficient as well as necessary. Written out, it is

Kq/mc − q²/(2mc) − q²/[2(mc + mh)] ≥ Eg.

Let

B = 1/mc + 1/(mc + mh) = (2mc + mh)/[mc(mc + mh)].

The left-hand side is Kq/mc − ½B·q². Completing the square gives

Kq/mc − ½B·q² = K²/(2mc²·B) − ½B·(q − q0)²,

with

q0 = K/(mc·B) = K·(mc + mh)/(2mc + mh).

The largest value occurs at q = q0. Inserting B gives

K²/(2mc²·B) = [K²/(2mc)]·(mc + mh)/(2mc + mh).

The first factor is E. The condition for ionisation is therefore

E·(mc + mh)/(2mc + mh) ≥ Eg,

which is again E ≥ E_th with

E_th = Eg · (2mc + mh)/(mc + mh).

At threshold the curves W_max(q) and P_min(q) touch at a single point, where their slopes must agree. The slope of W_max is (K − q)/mc, the velocity of the slowed electron. The slope of P_min is q/(mc + mh), the velocity of the cheapest pair. At q0 both equal K/M. The equal velocities of the first derivation reappear here as the tangency of two curves.

Above threshold the transfer is confined to a window. The condition on q is

½B·(q − q0)² ≤ E·(mc + mh)/M − Eg = [(mc + mh)/M]·(E − E_th).

Multiplying by 2/B, and using 1/B = mc(mc + mh)/M, gives

(q − q0)² ≤ 2mc·[(mc + mh)/M]²·(E − E_th).

Because K² = 2mc·E, we also have q0² = 2mc·E·[(mc + mh)/M]². The ends of the window are therefore

q = q0·[1 ± √(1 − E_th/E)].

At any finite energy the lower end is above zero, so ionisation requires a finite transfer of momentum. For InP at threshold, q0 = 0.178 × 0.68/0.76 = 0.159 1/Å.

### What each derivation assumes

Both derivations assume conservation of energy and crystal momentum among the same particles, band extrema at the same wavevector, and final states that are available. Both treat the products as free, leaving out the attraction between electron and hole. Neither assumes a particular interaction. The second may look like a picture of one momentum exchange, but q was merely defined as K − k3. Nor does it matter which of the two identical electrons is called the slowed one: every final state can be labelled in this way, and the labels do not alter its energy.

They differ in their use of the parabolic bands. The first needs them at the outset, because the separation into common and relative motion holds for kinetic energies of the form ½mv² with constant masses. In return it treats the three products alike and gives the excess energy of every final state at once.

The second uses the parabolas to evaluate two separate functions. For other bands the functions change, but the criterion remains: some transfer q must exist at which the energy lost by the electron lies within the range of pair energies. The closed formula is then lost in general, and the curves must be compared numerically. With anisotropic bands the comparison must also cover all directions of q.

### How far InP departs from the model

The effects below are sized one at a time, with the other parameters held at their values above. All material inputs are rough, and the shifts should not be added as if they were independent.

The first is the shape of the conduction band. A common improvement on the parabola is the Kane dispersion,

E(1 + αE) = k²/(2mc),

with the simple estimate α = (1 − mc)²/Eg = 0.92²/1.35 = 0.627 1/eV. The threshold was recomputed by minimising the final energy numerically over all final wavevectors, with a parabolic heavy-hole band, and then searching for the E at which this minimum equals the initial energy. The result is 1.726 eV, which is 0.22 eV above the parabolic value. It is a value within the Kane model, used here far above the band edge, where the real band need not follow it. It is also sensitive to α: the same calculation gives 1.78 eV for α = 0.74 1/eV and 1.83 eV for α = 0.83 1/eV. At 1.726 eV the hole has a wavevector of 0.215 1/Å and an energy of 0.29 eV, where a parabolic heavy-hole band is itself only a rough description.

The reason can be followed by hand. At 1.726 eV, K²/(2mc) is 1.726 × (1 + 0.627 × 1.726) = 3.59 eV, about twice the electron's energy. The products must carry this larger momentum. If they were parabolic, they would need 3.59 × 0.08/0.76 = 0.38 eV, which agrees with 1.726 − 1.35 = 0.38 eV to the digits shown. The final electrons are slow enough for their own nonparabolicity to matter little.

The second effect is the presence of other valleys. InP has four L valleys, roughly 0.6 eV above the conduction edge, and each is given a density-of-states mass of 0.40 here. The number of states below a given energy is proportional to k³ in each valley, and its derivative gives the density of states. At 1.509 eV the ratio of L states to central-valley states is

4 × (0.40/0.08)^(3/2) × √[(1.509 − 0.6)/1.509] = 35

for parabolic bands. The Kane dispersion increases the central density by the factor (1 + αE)^(1/2)·(1 + 2αE) = 4.0, and the ratio falls to 8.6. These are ratios of states, not of populations, and they extend the simple dispersion of each valley far above its minimum. They scale as the L mass to the power 3/2, so a mass of 0.25 per valley would give 17 and 4.3. The L valleys are kept parabolic in both ratios, and the X valleys, which also lie below this energy, are not counted. In the real crystal the central valley does not reach this energy in every direction. The ratios still indicate that an electron at this energy has many places to be where the relation K² = 2mc·E does not hold, and the formula does not apply to an electron there.

The valence band is not isotropic either. Replacing mh by 0.45 raises the threshold to 1.554 eV, and replacing it by 0.90 lowers it to 1.460 eV. This exchange of one isotropic mass for another indicates the size of the effect but does not solve the warped-band problem. Nor does it span the whole range: along [111] the heavy-hole mass of InP is roughly 1.1 to 1.3, which gives a threshold near 1.43 to 1.44 eV. A light hole of mass 0.12 gives 1.35 × (1 + 0.08/0.20) = 1.89 eV, so in this model the heavy-hole channel opens first.

Phonons remove the momentum restriction. If a phonon can supply any wavevector needed, the products can all sit at their band edges, and energy conservation alone sets the onset. For an optical phonon of 0.043 eV, this is 1.35 − 0.043 = 1.307 eV if the phonon is absorbed and 1.393 eV if it is emitted. Both lie below E_th. With phonons included, the threshold is therefore not a sharp lower limit. How strong this tail is depends on rates that are not calculated here.

### The electric field, heat and filled states

In an avalanche layer the electron gains its energy from an electric field, taken here as 0.5 MV/cm, or 0.05 V/nm. In the parabolic model, an electron that starts at rest at the band edge and loses nothing gains E_th over

1.509 eV/(0.05 eV/nm) = 30 nm.

Energy lost to phonons lengthens this distance. In a real crystal the energy of the lowest conduction band also has a maximum along each direction. Where that maximum lies below E_th, the electron must be scattered or pass into another band before it can reach the threshold energy.

The field also blurs the energies. For the relative motion of an electron and a hole, the reduced mass is μ = 0.08 × 0.60/0.68 = 0.0706. Let F be the force on a unit charge. Over a length ℓ the potential energy changes by Fℓ, while confinement to ℓ costs about 1/(2μℓ²). Setting the two equal gives ℓ³ = 1/(2μF), and the energy scale is

Fℓ = [F²/(2μ)]^(1/3).

With F = 0.005 eV/Å and 3.81/0.0706 = 54 eV·Å² in place of 1/(2μ), this is (0.005² × 54)^(1/3) = 0.11 eV. This is a scale for the pair alone, not a calculated shift of the threshold. It leaves out the fast initiating electron, whose energy the field also changes during the event, so the blurring of the whole event can be larger. Even the pair's scale is comparable with the 0.16 eV by which E_th exceeds the gap.

The field can also create pairs directly, by tunnelling across the gap. Take a symmetric two-band barrier in which the decay constant at energy ε above the valence edge is κ = √[2mc·ε(Eg − ε)/Eg]. Since ε changes by F per unit length, the exponent is

2∫κ dx = (2/F)·√(2mc/Eg)·∫√[ε(Eg − ε)] dε,

with ε running from 0 to Eg. The last integral is the area of a half-disc of diameter Eg, πEg²/8. The exponent is therefore π√(2mc)·Eg^(3/2)/(4F) = 35.7, and the tunnelling factor is exp(−35.7) = 3 × 10⁻¹⁶. This is a factor per attempt at the barrier, not a current. It is an order of magnitude at best. The symmetric barrier gives the valence side the mass mc; with a light-hole mass of 0.12 the exponent is about 39 and the factor about 10⁻¹⁷. In the symmetric barrier the exponent is 44.6 at 0.4 MV/cm and 29.8 at 0.6 MV/cm.

Heating the material by 100 K, with a gap slope of roughly −0.35 meV/K and fixed masses, changes E_th by −0.35 × 100 × 1.118 = −39 meV. Filled final states matter little at low carrier density. For 10¹⁶ electrons per cm³ in equilibrium at 300 K, the effective density of states of the central valley is 5.7 × 10¹⁷ per cm³. The filling at 0.0167 eV is then (10¹⁶/5.7 × 10¹⁷)·exp(−0.0167/0.0259) = 0.009, or about 1%.

Set beside a real InP avalanche layer, the gap, masses and field used here are of typical size. The assumption that fails most clearly is that of a single parabolic conduction valley. At threshold K is already 0.17 of 2π/a, where a = 5.87 Å is the lattice constant. The Kane correction of 0.22 eV is larger than the whole 0.16 eV that momentum conservation adds in the parabolic model, and the L valleys lie well below the threshold energy. The value 1.5 eV is thus a reference point for the kinematics, not a prediction of the onset in a device. An ionisation coefficient would require the full bands, the ionisation rate and the energy lost to phonons. A breakdown voltage would also require the ionisation started by holes, which has its own threshold and is not treated here.
